The molecular R-matrix and its nonadiabatic vibrational form

Conventions

Atomic units are used (ħ = mₑ = 1), and results are converted to eV and Å. An electron lies at distance r from the centre of mass of a diatomic molecule with bond length ρ and reduced mass μ. The axis is held fixed, so rotation is left out. A channel i is an electronic state of the target combined with an angular function of the scattered electron; finitely many are kept. The channel function u_i(r) is r times the radial function, so u_i(0) = 0. At fixed ρ the column u of these functions obeys Hu = Eu, with

H = −½ d²/dr² + V.

V is real and symmetric. It consists of the diagonal centrifugal term and a bounded part that holds the electron–target interaction and the target energies U_i(ρ), nuclear repulsion included. E is therefore the total energy of electron and molecule. Any nonlocal part of V, such as exchange, is confined to the sphere r < a. A prime on a function means d/dr, and ⟨f|g⟩ = Σ_i ∫₀ᵃ f_i* g_i dr. In Problems 1 to 4 the nuclei are fixed.

Problem 1. The surface term

Show that H is not Hermitian on 0 ≤ r ≤ a for functions that vanish at the origin and are unrestricted at a. Find an operator L that repairs this.

Solution. One integration by parts gives

⟨f|Hg⟩ = ½⟨f′|g′⟩ + ⟨f|Vg⟩ − ½ Σ_i f_i*(a) g_i′(a).

The first two terms are Hermitian in f and g, and the third is not:

⟨f|Hg⟩ − ⟨Hf|g⟩ = −½ Σ_i [f_i*(a) g_i′(a) − f_i′*(a) g_i(a)].

Define the Bloch operator, diagonal in the channels, by

L = ½ δ(r − a) d/dr, that is, ⟨f|Lg⟩ = ½ Σ_i f_i*(a) g_i′(a).   (1)

It cancels the surface term and leaves the Hermitian form

⟨f|(H + L)g⟩ = ½⟨f′|g′⟩ + ⟨f|Vg⟩.   (2)

On a finite interval with the stated V, the spectrum of H + L is discrete. Call the eigenvalues E_k and choose the eigenfunctions ψ_k real and orthonormal; they form a complete set. Their values on the sphere are the surface amplitudes w_ik = ψ_ik(a).

Margin note on the delta function. In (1) it counts with its full weight inside the interval. With half weight, half of the surface term would survive.

Margin note on the boundary condition. The eigenvalue problem means ⟨f|(H + L)ψ_k⟩ = E_k⟨f|ψ_k⟩ for every admissible f. Those f that vanish at a give Hψ_k = E_kψ_k inside the sphere. The remaining f then give ψ_k′(a) = 0. Zero slope thus follows from the eigenvalue problem and need not be imposed on the trial functions used in (2).

Problem 2. The sum over poles

Define the dimensionless R-matrix by

u_i(a) = Σ_j R_ij(E) a u_j′(a)   (3)

for solutions of Hu = Eu that vanish at the origin. Express it through E_k and w_ik, for E different from every E_k.

Solution. Add Lu to both sides of (H − E)u = 0:

(H + L − E)u = Lu.

Expand u = Σ_k c_k ψ_k and project on ψ_k. Because H + L is Hermitian, it may act to the left, and (1) evaluates the right side:

(E_k − E) c_k = ½ Σ_j w_jk u_j′(a).

Insert these c_k into u_i(a) = Σ_k c_k w_ik and compare with (3):

R_ij(E) = (1/2a) Σ_k w_ik w_jk/(E_k − E).   (4)

R is real and symmetric at real E. The factor ½ comes from the kinetic energy and the factor 1/a from the definition (3). Since E_k and w_ik do not depend on E, one diagonalisation serves for all energies.

Margin note on setting r = a in the series. Convergence in the mean does not by itself give convergence at a point. Add to V a constant large enough that (2), with g = f, is at least ½⟨f′|f′⟩ + ⟨f|f⟩. By the spectral theorem the expansion of u converges in the norm defined by this form, so the remainder f after N terms has ⟨f′|f′⟩ → 0. With f_i(0) = 0, the Cauchy–Schwarz inequality gives |f_i(a)|² ≤ a⟨f′|f′⟩. The boundary values therefore converge as well.

Problem 3. A sum that can be done

Evaluate (4) for one s-wave channel with V = 0, and find the error at E = 0 when N poles are kept.

Solution. The eigenfunctions with zero value at the origin and zero slope at a, and their eigenvalues, here called η_k, are

ψ_k = √(2/a) sin[(k − ½)πr/a],   η_k = (k − ½)²π²/(2a²),   k = 1, 2, …

Every w_k² equals 2/a. With E = q²/2 and z = qa, the partial-fraction series of the tangent gives

R = Σ_k 2/[(k − ½)²π² − z²] = (tan z)/z.   (5)

The solution u = sin qr, put directly into (3), gives the same value.

At E = 0 the full sum is 1, and the omitted terms add up to (2/π²) Σ_(k>N) (k − ½)⁻². Each (k − ½)⁻² is smaller than the integral of 1/t² from k − 1 to k and larger than the integral from k − ½ to k + ½. The error therefore lies between 2/[π²(N + ½)] and 2/(π²N). For N = 10 it is 2.02 percent. Because it falls as 1/N, the distant poles will be summed in closed form in Problem 8.

Margin note on the slope. Every partial sum of the expansion has zero slope at a, whereas u′(a) = q cos qa. The series may be evaluated at the surface, but it may not be differentiated there term by term. The slope enters through Lu as a source, and the series returns the value.

Problem 4. From R to a cross section

Assume that all channels are s waves and that V reduces to the diagonal thresholds U_i for r > a. Find the S-matrix, closed channels included.

Solution. Put q_i = √[2(E − U_i)], positive in an open channel and equal to iκ_i with κ_i > 0 in a closed one. For incidence in the open channel j, the outer solution is

u_i = q_i^(−1/2) [δ_ij exp(−iq_i r) − S_ij exp(iq_i r)],

which decays in the closed channels. Let X and Y be the columns of the incoming and outgoing parts at r = a, and let q be the diagonal matrix of the q_i. Then u(a) = X − Y and u′(a) = −iq(X + Y). Equation (3) becomes

(1 − iaRq) Y = (1 + iaRq) X.

Where the inverse M = (1 − iaRq)⁻¹ exists, Y = (2M − 1)X, so

S = exp(−iqa) q^(1/2) (2M − 1) q^(−1/2) exp(−iqa).   (6)

The s-wave part of a unit plane wave is sin(q_j r)/(q_j r). Its incoming half carries the flux π/q_j, and the plane wave has flux density q_j. The cross section into an open channel i ≠ j is thus

σ(j→i) = (π/q_j²)|S_ij|² = 4π q_i |M_ij|²/q_j³.   (7)

Margin note on flux. Since R is real and symmetric, Σ_i u_i* u_i′ at r = a is real by (3). A closed channel adds nothing to its imaginary part, and an open one adds q_i(|Y_i|² − |X_i|²). Hence Σ_i |S_ij|² = 1, summed over open channels. S is also symmetric, because q^(1/2) M q^(−1/2) is the inverse of the symmetric matrix 1 − ia q^(1/2) R q^(1/2).

Margin note on poles. For one channel, (6) reads S = exp(−2iqa)(1 + iqaR)/(1 − iqaR). The free R-matrix (5) has infinitely many poles and yet gives S = 1 at all energies. A pole of R therefore need not be a resonance.

Problem 5. Releasing the nuclei

Add the nuclear kinetic energy T_N = −(1/2μ)∂², where ∂ means ∂/∂ρ. Derive the equations for the nuclear motion inside the sphere under three premises:

(a) The target obeys the Born–Oppenheimer approximation, so T_N does not act on the electronic functions that define the channels.
(b) The radius a is independent of ρ, and the sphere contains the nonlocal interaction at every ρ considered.
(c) The nuclear motion is confined, with discrete levels and wave functions that vanish at the ends of the range of ρ. Dissociation is thereby excluded.

Solution. By (c), integration by parts in ρ leaves no surface term, so T_N needs no Bloch operator of its own. By (b), the operator L is the same at every ρ. The column Ψ(r, ρ) then obeys

(T_N + H + L − E)Ψ = LΨ.

At each ρ the functions ψ_k(r; ρ) of Problem 1 are complete. Take them differentiable in ρ and write

Ψ = Σ_k ψ_k(r; ρ) θ_k(ρ).

The product rule gives ∂²(ψ_l θ_l) = ψ_l ∂²θ_l + 2 ∂ψ_l ∂θ_l + θ_l ∂²ψ_l. Projection on ψ_k, by integration over r at fixed ρ, yields

[T_N + E_k(ρ) − E] θ_k + Σ_l Λ_kl θ_l = ½ Σ_j w_jk(ρ) Ψ_j′(a, ρ),   (8)

Λ_kl = −(1/2μ) [2⟨ψ_k|∂ψ_l⟩ ∂ + ⟨ψ_k|∂²ψ_l⟩].   (9)

Each pole E_k(ρ) has become a potential for the nuclei. It already contains the target energy and the nuclear repulsion, so neither is added again. The right side of (8) drives the nuclear motion through the slope of the electronic wave on the sphere.

Margin note on Λ. Differentiate the eigenvalue equation of ψ_l with respect to ρ and project on ψ_k. For E_k ≠ E_l this gives

⟨ψ_k|∂ψ_l⟩ = ⟨ψ_k|(∂H)ψ_l⟩/(E_l − E_k),

while normalisation gives ⟨ψ_k|∂ψ_k⟩ = 0. For a given matrix element of ∂H, the first-derivative coupling thus grows as two pole curves approach each other. If the ψ_k do not depend on ρ, all of Λ vanishes, however strongly the E_k depend on it.

Problem 6. The vibrational R-matrix

Add a fourth premise, (d): Λ is dropped, which is the Born–Oppenheimer approximation for the inner states ψ_k. Find the R-matrix between vibrational channels.

Solution. Let χ_iv(ρ) be the real orthonormal eigenfunctions of T_N + U_i(ρ), with energies e_iv. Define the vibrational channel functions by

Ψ_i(r, ρ) = Σ_v χ_iv(ρ) u_iv(r).

Without Λ the equations (8) separate. For E outside the spectrum of T_N + E_k(ρ), introduce the resolvent G_k = [T_N + E_k(ρ) − E]⁻¹. Then

θ_k = ½ Σ_(j,v′) G_k w_jk χ_jv′ u_jv′′(a),

where u_jv′′(a) is the first derivative of the function u_jv′ at a, and G_k acts on the product w_jk(ρ)χ_jv′(ρ). On the sphere, Ψ_i(a, ρ) = Σ_k w_ik(ρ) θ_k(ρ). Multiply this by χ_iv and integrate over ρ. The outcome has the form (3), with the pairs (i, v) as channels and

R(iv, jv′) = (1/2a) Σ_k ⟨v| w_ik(ρ) [T_N + E_k(ρ) − E]⁻¹ w_jk(ρ) |v′⟩.   (10)

Here ⟨v| stands for χ_iv, |v′⟩ stands for χ_jv′, and the bracket is an integral over ρ. This is the nonadiabatic R-matrix of Schneider, Le Dourneuf and Burke, valid under premises (a) to (d).

To evaluate it, solve [T_N + E_k(ρ)]|kn⟩ = E_kn|kn⟩ for real orthonormal states and insert them into G_k:

R(iv, jv′) = (1/2a) Σ_(k,n) ⟨v|w_ik|kn⟩⟨kn|w_jk|v′⟩/(E_kn − E).   (11)

This has the structure of (4), with each electronic pole split into a ladder of vibrational poles. It is real and symmetric, so dropping Λ preserves the flux balance of Problem 4. Under the outer-region assumptions of that problem, (6) and (7) apply with the thresholds e_iv in place of U_i.

Margin note on order. G_k is an integral operator in ρ. One amplitude is taken at the bond length where the electron enters and the other at the bond length where it leaves. When the amplitudes vary with ρ, they do not commute with G_k and cannot be merged into the product w_ik w_jk of (4).

Margin note on signs. Reversing the sign of ψ_k over part of the range of ρ leaves (4) unchanged, since both amplitudes are taken at the same ρ. It changes (10), where they are not. The differentiability assumed in Problem 5 therefore requires the signs to be matched from one bond length to the next.

Problem 7. What is nonadiabatic about it?

Equation (10) rests on a Born–Oppenheimer premise. Identify what it retains beyond an average of the fixed-nuclei S-matrix over the vibration. Take one electronic s-wave channel and drop the index i.

Solution. Write H_N = T_N + U(ρ) for the vibrational Hamiltonian of the target, ε = E − e_0 for the energy of an electron incident on v = 0, and ε_k(ρ) = E_k(ρ) − U(ρ). Then

G_k = [(H_N − e_0) + ε_k(ρ) − ε]⁻¹.

The adiabatic-nuclei approximation deletes H_N − e_0, both here and in the outer region, where every q_v becomes q_0 = √(2ε). G_k turns into multiplication by G_k⁰ = 1/[ε_k(ρ) − ε], and (10) turns into the matrix of the fixed-nuclei function (4). Because the χ_v are complete, any function of this matrix is the matrix of the same function taken at fixed ρ. With S(ε; ρ) the fixed-nuclei S-matrix, (6) and (7) give

σ_ad(0→v) = (π/q_0²) |⟨v|S(ε; ρ)|0⟩|².   (12)

Equation (10) and its matching retain two things that (12) lacks. The first is nuclear motion while the electron is inside the sphere. Where ε_k(ρ) ≠ ε, the resolvent identity gives

G_k − G_k⁰ = −G_k⁰ (H_N − e_0) G_k,

so the difference is governed by the vibrational energy relative to the distance from the pole. G_k⁰ is singular at any bond length where ε_k(ρ) = ε, whereas G_k is singular at the discrete energies E_kn.

The second is the energy loss of the electron, q_v² = 2(ε − e_v + e_0). By (7), σ(0→v) carries a factor q_v. If M_v0 has a finite nonzero limit at threshold, the cross section rises from zero as the square root of the excess energy. Equation (12) contains no q_v and has no threshold.

Margin note on inert poles. If ε_k and w_k are independent of ρ, then G_k is diagonal in v. That pole contributes δ_vv′ w_k²/[2a(ε_k − q_v²/2)] to (10), which is its fixed-nuclei term at the kinetic energy of channel v.

Problem 8. A model with one moving pole

Assume a harmonic target, U = ½μω²x², where the displacement x from equilibrium ranges over the real line. Assume one s-wave channel and the separable interaction Δ(x)|φ⟩⟨φ|. Here φ is the function ψ_1 of Problem 3, set to zero beyond a, and

Δ(x) = ε_c − βx − η_1,

with constants ε_c and β. There is no dipole or other potential outside the sphere. Evaluate (10).

Solution. The free functions ψ_k are orthogonal, so they remain eigenfunctions of H + L at every x. Hence Λ = 0, and premise (d) holds identically in this model. All w_k² equal 2/a, and

ε_1(x) = ε_c − βx,   ε_k = η_k for k ≥ 2.

The poles k ≥ 2 are inert. Their sum is (5) without its first term:

B(q²/2) = tan(qa)/(qa) − 1/[a²(η_1 − q²/2)].   (13)

In a closed channel the first term becomes tanh(κa)/(κa).

For the moving pole, write x = x_0(b + b†), with ladder operators b and b† and the zero-point amplitude x_0 = 1/√(2μω). Put λ = βx_0 and d = λ/ω. Completing the square gives

T_N + E_1 = ω(b†b + ½) + ε_c − λ(b + b†) = ω[(b† − d)(b − d) + ½] + ε_c − λ²/ω.

The levels are E_1n = ω(n + ½) + ε_c − λ²/ω. The states are the oscillator states displaced by the operator exp[d(b† − b)] = exp(−d²/2) exp(db†) exp(−db). Expanding the last two exponentials between ⟨v| and |n⟩ gives a finite sum, the Franck–Condon overlap

F_vn = (−1)^(n−m) exp(−d²/2) √[m!/(m + t)!] d^t Lag(m, t; d²).   (14)

Here m = min(v, n), t = |v − n|, and Lag(m, t; ·) is the associated Laguerre polynomial of degree m and upper index t. With w_1²/(2a) = 1/a², equation (11) becomes

R(v, v′) = δ_vv′ B(ε − vω) + (1/a²) Σ_n F_vn F_v′n/(ε_c − λ²/ω + nω − ε).   (15)

For β = 0, F is the unit matrix and R is diagonal. All vibrational excitation in the model thus comes from the slope of the first pole.

Margin note on the fixed-nuclei problem. The function needed in (12) follows from R(ε; x) = B(ε) + 1/[a²(ε_c − βx − ε)]. At zero energy the outer solution is proportional to r − A, where A is the scattering length, so (3) gives R = 1 − A/a. With B(0) = 1 − 8/π²,

A(x) = 8a/π² − 1/[a(ε_c − βx)].

The scattering length diverges at x = ε_c/β, where the pole curve crosses the target curve.

Problem 9. The same model without an R-matrix

Solve the coupled vibrational equations of the model directly, to obtain an independent check of (15).

Solution. In the basis χ_v, Δ is the tridiagonal matrix ε_c − η_1 − λ(b + b†). With c_v = ⟨φ|u_v⟩ and τ = Δc, the equations are

½(d²/dr² + q_v²) u_v = τ_v φ(r).

Put p = π/(2a). For q_v ≠ p define, inside the sphere,

y_v(r) = 2[φ(r) + i√(2/a) exp(iq_v a) sin q_v r]/(q_v² − p²).

Substitution shows that ½(d²/dr² + q_v²)y_v = φ and y_v′(a) = iq_v y_v(a). Hence y_v continues outside as a pure outgoing or decaying wave, namely −(2s_v/q_v) exp(iq_v r). The two integrals needed are

s_v = ⟨φ|sin q_v r⟩ = √(2/a) q_v cos(q_v a)/(p² − q_v²),

h_v = ⟨φ|y_v⟩ = 2/(q_v² − p²) − (4i/a) q_v cos(q_v a) exp(iq_v a)/(q_v² − p²)².

The solution for incidence on v = 0 is u_v = δ_v0 sin q_0 r + τ_v y_v. Projection on φ gives c_v = δ_v0 s_0 + h_v τ_v. With h the diagonal matrix of the h_v, it follows that τ_v = s_0 [Δ(1 − hΔ)⁻¹]_v0. Divide u by q_0 to match a unit plane wave, and divide the outgoing flux by the incident flux density. For an open channel v ≠ 0,

σ(0→v) = 16π s_v² |τ_v|²/(q_0³ q_v).   (16)

This route uses no Bloch operator, no pole sum and no Franck–Condon overlap.

Problem 10. Vibrational excitation in a model of HCl

Give the model the masses of the process gas HCl, 1.008 amu and 34.97 amu. Take the assumed parameters ω = 0.35 eV, a = 2.5 Å, ε_c = 0.3 eV and β = 3 eV/Å. Find σ(0→1) from threshold to 1.0 eV and compare it with (12). All results are those of the model and are not properties of the real molecule.

Solution. The reduced mass is μ = 0.980 amu. It gives x_0 = 0.0781 Å, λ = 0.234 eV and d = 0.669. The free pole lies at η_1 = 1.50 eV, and the interaction lowers it to ε_c at x = 0. The scattering length there is −8.13 Å. It diverges at a stretch of 0.100 Å, which is 1.28 times the zero-point amplitude.

The first three poles of the ladder in (15) lie at incident energies of 0.143 eV, 0.493 eV and 0.843 eV. The channel v = 1 opens at 0.35 eV and the channel v = 2 at 0.70 eV.

Keep the 10 channels v = 0 to 9 and the 20 levels n = 0 to 19. At each energy, build R from (13) to (15), form M = (1 − iaRq)⁻¹ with the closed channels included, and apply (7). For (12), put ξ = x/x_0, so that

⟨1|S|0⟩ = (2π)^(−1/2) ∫ ξ exp(−ξ²/2) S(ε; x_0 ξ) dξ,

with the integral taken over the real line. The results are:

ε (eV) | σ(0→1) (Å²) | σ_ad(0→1) (Å²) | σ/σ_ad
0.3501 | 2.47 | 6.49 | 0.381
0.37 | 14.2 | 5.93 | 2.39
0.45 | 8.87 | 4.28 | 2.07
0.6 | 4.32 | 2.58 | 1.67
1.0 | 1.10 | 0.977 | 1.12

Margin note on the checks. With the same 10 channels, the direct formula (16) gives 14.2 Å² at 0.37 eV and 1.10 Å² at 1.0 eV. Both agree with the R-matrix values to better than one part in 10⁵. At 1.0 eV three channels are open, and the probabilities |S_v0|² for v = 0, 1, 2 are 0.8989, 0.0917 and 0.0094. Their sum is 1, as Problem 4 requires.

Margin note on the peak. The nonadiabatic cross section is larger in the second row than in the first and third. It therefore has a maximum within 0.10 eV of threshold, in an interval that contains no pole of (15). The adiabatic values fall from row to row and miss this rise. They are too large in the first row and too small by a factor of 2.39 in the second. In the last row, where q_1/q_0 has grown to 0.806 from 0.232 in the second, the ratio of the two cross sections has come down to 1.12.